THIRD GAP OF A WEAK COSINE LATTICE: SHIFT VERSUS SPLITTING

1. Set-up and conventions

- One particle of mass m, no interactions, infinite one-dimensional lattice V(x) = V₀ sin²(πx/d), V₀ > 0, period d.
- Energy unit: E_R = ħ²π²/(2md²).
- Put z = πx/d + π/2. Then V = V₀/2 + (V₀/2) cos 2z, and the Schrödinger equation becomes

  y'' + (A − 2q cos 2z) y = 0, with q = V₀/(4E_R) and E = E_R A + V₀/2.

- aₙ: value of A for the even solution that tends to cos nz as q → 0.
- bₙ: value of A for the odd solution that tends to sin nz as q → 0.
- For q > 0 the n-th gap is the interval bₙ < A < aₙ. Its width in energy is E_R(aₙ − bₙ).
- Expand y = Σ cₖ exp(ikz), with k running over integers of the same parity as n. The equation turns into

  (A − k²) cₖ = q (cₖ₋₂ + cₖ₊₂).

  The potential therefore couples k to k ± 2 with strength q.

Task: width of the third gap to leading order in q.

2. WRONG ATTEMPT (its final answer is false)

W1. At q = 0 the states exp(3iz) and exp(−3iz) both have A = 9.

W2. The state k = 3 couples to k = 1 and k = 5, each with strength q.

W3. Second-order perturbation theory gives the shift

  q²/(9 − 1) + q²/(9 − 25) = q²/8 − q²/16 = q²/16.

W4. The band edge has moved from 9 to 9 + q²/16, so a gap of width q²/16 has opened.

W5. Wrong answer: a₃ − b₃ = q²/16.

3. Symptom: the answer has the wrong parity in q

- Replace z by z + π/2. Then cos 2z changes sign, which amounts to q → −q.
- For odd k the same replacement turns cos kz into ± sin kz, and sin kz into ± cos kz.
- Even solutions at −q thus become odd solutions at q: a₃(−q) = b₃(q) and b₃(−q) = a₃(q).
- Hence a₃ − b₃ is an odd function of q.
- The answer in W5 is even in q and not zero. It cannot be right, whatever its prefactor.

4. The faulty line

- W1 to W3 are correct. W4 is the faulty line.
- The shift in W3 belongs to k = 3. For k = −3 the neighbours are −1 and −5, with the same denominators, so the shift is again q²/16.
- Both edges move up together. At this order they still coincide, and the gap is still closed.
- W4 subtracts the free value 9 from an edge. The gap is one edge minus the other.
- What splits the edges is the coupling between k = 3 and k = −3, which W1 to W3 leave out.

5. Mended derivation, for general n

Take q small and A near n². Eliminate every coefficient except cₙ and c₋ₙ. This is possible because A then stays away from all other k². What remains is

  (A − n² − D) cₙ = h c₋ₙ
  (A − n² − D) c₋ₙ = h cₙ

D and h depend on A and q. The same D and the same h stand in both lines because the equation is unchanged under z → −z.

Even solution, cₙ = c₋ₙ: aₙ = n² + D(aₙ) + h(aₙ).
Odd solution, cₙ = −c₋ₙ: bₙ = n² + D(bₙ) − h(bₙ).

Common part D:
- It collects paths that leave n and return to n, so it starts at order q².
- For n ≥ 2, setting A = n² in the leading term gives

  D ≈ q²/[n² − (n − 2)²] + q²/[n² − (n + 2)²] = q²/[2(n² − 1)].

- For n = 3 this is q²/16, the quantity found in W3.

Splitting part h:
- It collects paths from −n to n. Each step changes k by 2, so at least n steps are needed.
- The shortest path passes through k = n − 2j with j = 1, …, n − 1. Its denominators are

  n² − (n − 2j)² = 4j(n − j).

- Their product is 4ⁿ⁻¹[(n − 1)!]² = [2ⁿ⁻¹(n − 1)!]². To leading order

  h = qⁿ/[2ⁿ⁻¹(n − 1)!]².

Subtract the two edge equations:

  aₙ − bₙ = D(aₙ) − D(bₙ) + h(aₙ) + h(bₙ).

D varies with A at order q², so D(aₙ) − D(bₙ) is of order q²(aₙ − bₙ) and drops out at leading order. Result:

  aₙ − bₙ = 2qⁿ/[2ⁿ⁻¹(n − 1)!]² to leading order in q.

First cases:
- n = 1: gap 2q
- n = 2: gap q²/2, common shift q²/6
- n = 3: gap q³/32, common shift q²/16
- n = 4: gap q⁴/1152, common shift q²/30

Here "common shift" means the displacement of the midpoint of the two edges from n², to order q².

Third gap written out: the path −3 → −1 → 1 → 3 has three factors q and two denominators of 8, so h = q³/64. The edges are

  a₃ ≈ 9 + q²/16 + q³/64
  b₃ ≈ 9 + q²/16 − q³/64

The difference is q³/32. It is odd in q, as section 3 requires.

6. Size of the error: Na atoms at V₀ = 1 E_R and 2 E_R

Given: m = 22.99 amu, d = 300 nm. Then E_R/h = 24.1 kHz, where h in this section is Planck's constant. Gap widths are quoted as energy divided by h.

V₀ = 1 E_R, q = 0.25:
- wrong, q²/16: 94.2 Hz
- mended, q³/32: 11.8 Hz
- excess: 82.4 Hz, a factor of 8.0

V₀ = 2 E_R, q = 0.50:
- wrong, q²/16: 377 Hz
- mended, q³/32: 94.2 Hz
- excess: 282 Hz, a factor of 4.0

The factor is (q²/16)/(q³/32) = 2/q = 8E_R/V₀. The slip therefore does more relative damage in the shallower lattice. Doubling V₀ multiplies the wrong width by 4 and the mended width by 8.

Check by diagonalisation:
- Keep k = 1, 3, 5, 7, 9 in the coefficient equations. The even family has c₋₁ = c₁ and the first diagonal entry 1 + q. The odd family has c₋₁ = −c₁ and the entry 1 − q. All other entries agree.
- The second eigenvalue of each matrix gives a₃ and b₃. The gap comes out as 11.8 Hz at V₀ = 1 E_R and 93.7 Hz at V₀ = 2 E_R.
- The mended formula agrees with these widths to within one percent at both depths.
- Both edges lie above A = 9 at both depths. The interval from 9 up to b₃, which W4 counts as gap, lies outside the gap.